# Scaling of Feynman polaron energies between two and three dimensions

## Definitions and conventions

An electron of isotropic, parabolic band mass $m$ couples linearly to one dispersionless branch of bulk longitudinal optical (LO) phonons of frequency $\omega$. In the three-dimensional (3D) problem it moves freely. In the two-dimensional (2D) problem it is held in a plane of zero thickness, while the phonons remain three-dimensional. Energies are measured from the band edge, or from the confinement level in 2D, without the phonon zero-point energy.

With $\hbar=m=\omega=1$, the Hamiltonian is

$$H=\frac{p^2}{2}+\sum_k a_k^\dagger a_k+\sum_k\left(V_k a_k e^{ik\cdot x}+V_k^*a_k^\dagger e^{-ik\cdot x}\right),\qquad |V_k|^2=\frac{4\pi\alpha}{\sqrt2\,Vk^2},$$

where $V$ without an index is the crystal volume. In ordinary units the coupling constant is

$$\alpha=\frac{e^2}{4\pi\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\frac1{2\ell\hbar\omega},\qquad \ell=\sqrt{\frac{\hbar}{2m\omega}},$$

with $\varepsilon_\infty$ and $\varepsilon_s$ the high-frequency and static dielectric constants.

The phonons enter through $U(r)=\sum_k|V_k|^2e^{ik\cdot r}$. Turning the sum into an integral and doing the angles first gives

$$U(r)=\frac{\alpha}{\sqrt2}\int\!\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}e^{ik\cdot r}=\frac{\alpha}{\sqrt2}\,\frac2\pi\int_0^\infty\!\frac{\sin kr}{kr}\,dk=\frac{\alpha}{\sqrt2\,r}.$$

For an electron in the plane, $r$ lies in the plane, but the phonon sum is the same. Hence $U=\alpha/(\sqrt2\,r)$ in both problems.

Let $E_n^F(\alpha)$ be the lowest Feynman upper bound in $n$ dimensions, within the trial family defined below. The statement to be proved is

$$\boxed{E_2^F(\alpha)=\tfrac23\,E_3^F\!\left(\tfrac{3\pi}{4}\alpha\right)}$$

It relates two variational energies. It does not equate the true ground-state energies in this way.

## The bound used by both derivations

For a given electron path $x_t$ in imaginary time, each phonon mode is a driven oscillator. Put $f(t)=V_ke^{ik\cdot x_t}$. Starting from the phonon vacuum, try $\psi=Z e^{-ga^\dagger}|0\rangle$ in $\dot\psi=-(a^\dagger a+fa+f^*a^\dagger)\psi$. Since $a\psi=-g\psi$,

$$\frac{\dot Z}{Z}-\dot g\,a^\dagger=ga^\dagger+fg-f^*a^\dagger .$$

Matching terms gives $\dot g=-g+f^*$ and $\dot Z/Z=fg$. Therefore $g(t)=\int_0^te^{-(t-s)}f^*(s)\,ds$. Projecting on the vacuum at time $T$ leaves $Z(T)$. The product over modes yields the electron weight $e^{-S}$ with

$$S=\frac12\int_0^T\!\dot x^2dt-\int\!\!\!\int_{s<t}e^{-(t-s)}U(x_t-x_s)\,ds\,dt .$$

The ground-state energy is $-\lim_{T\to\infty}T^{-1}\ln\int e^{-S}$, normalized to zero for the free electron.

Compare $S$ with the isotropic trial action

$$S_0=\frac12\int\!\dot x^2dt+C\!\int\!\!\!\int_{s<t}e^{-w(t-s)}|x_t-x_s|^2ds\,dt,\quad C=\frac{w(v^2-w^2)}4,\quad v\ge w>0 .$$

If $E_0$ is the energy belonging to $S_0$, Jensen's inequality $\langle e^{-A}\rangle_0\ge e^{-\langle A\rangle_0}$ with $A=S-S_0$ gives

$$E\le E_0+\lim_{T\to\infty}\frac{\langle S-S_0\rangle_0}{T}\equiv F_n(\alpha;v,w).$$

The Feynman energy is $E_n^F(\alpha)=\inf_{v,w}F_n(\alpha;v,w)$.

## First derivation: explicit evaluation

**A mechanical model for $S_0$.** Attach to the electron a second mass $M$ at $y$ by a spring of stiffness $\kappa$, with $\kappa=Mw^2$. At frequency $\Omega$, eliminating $y$ sets $y_\Omega=w^2x_\Omega/(w^2+\Omega^2)$. The spring then contributes

$$\frac\kappa2\,\frac{\Omega^2}{w^2+\Omega^2}|x_\Omega|^2 .$$

The memory term of $S_0$ contributes

$$C\left(\frac2w-\frac{2w}{w^2+\Omega^2}\right)|x_\Omega|^2=\frac{2C}{w}\,\frac{\Omega^2}{w^2+\Omega^2}|x_\Omega|^2 .$$

They agree if $\kappa=4C/w=v^2-w^2$, so $M=v^2/w^2-1$. The reduced mass is $\mu=M/(1+M)=(v^2-w^2)/v^2$, and the relative motion has frequency $\sqrt{\kappa/\mu}=v$.

Per component, the two-body ground energy is $v/2$. Integrating out $y$ also produces the zero-point factor of an oscillator of frequency $w$, which does not belong to $S_0$ and must be removed. Hence $E_0=n(v-w)/2$.

**The displacement.** Write $x=R+\mu\rho$, with $R$ the centre of mass and $\rho=x-y$. The centre has mass $1+M=v^2/w^2$ and diffuses with variance $w^2t/v^2$. The oscillator has $\langle\rho_t\rho_0\rangle=e^{-vt}/(2\mu v)$, so the displacement of $\rho$ has variance $(1-e^{-vt})/(\mu v)$. Since $\rho$ enters $x$ with the factor $\mu$, its contribution to the variance of $x_t-x_0$ is $\mu^2$ times this, or $\mu(1-e^{-vt})/v$. Adding the two parts, each component of $x_t-x_0$ is Gaussian with variance $2D(t)$, where

$$D(t)=\frac{w^2t}{2v^2}+\frac{v^2-w^2}{2v^3}\left(1-e^{-vt}\right).$$

**The cost of the trial motion.** The average memory term needs

$$\int_0^\infty\!e^{-wt}D\,dt=\frac1{2v^2}+\frac{v^2-w^2}{2v^3}\,\frac{v}{w(v+w)}=\frac1{2v^2}+\frac{v-w}{2v^2w}=\frac1{2vw}.$$

Per unit time and per component it is $2C/(2vw)=(v^2-w^2)/(4v)$. It is subtracted, because the bound contains $-S_0$. The cost per component is

$$\frac{v-w}2-\frac{v^2-w^2}{4v}=\frac{(v-w)(2v-v-w)}{4v}=\frac{(v-w)^2}{4v}.$$

For $v=4$, $w=2$ this is 0.2500. A direct mode sum of $S_0$ on a periodic time ring of length 2000, cut into $2^{19}$ slices, gives 0.2498.

**The attraction.** The Gaussian averages of $1/r$ are

$$\left\langle\frac1r\right\rangle_3=\frac{4\pi}{(4\pi D)^{3/2}}\int_0^\infty\!re^{-r^2/4D}dr=\frac{8\pi D}{(4\pi D)^{3/2}}=\frac1{\sqrt{\pi D}},$$

$$\left\langle\frac1r\right\rangle_2=\frac{2\pi}{4\pi D}\int_0^\infty\!e^{-r^2/4D}dr=\frac{\sqrt{\pi D}}{2D}=\frac{\sqrt\pi}{2\sqrt D}.$$

Their ratio is $\pi/2$ at every time. With $J(v,w)=\int_0^\infty e^{-t}D^{-1/2}dt$, which is finite because $D\simeq t/2$ at short times,

$$F_3=\frac{3(v-w)^2}{4v}-\frac{\alpha J}{\sqrt{2\pi}},\qquad F_2=\frac{(v-w)^2}{2v}-\frac{\alpha\sqrt\pi\,J}{2\sqrt2}.$$

Now evaluate $F_3$ at coupling $3\pi\alpha/4$ and multiply by $2/3$. The cost becomes $(v-w)^2/(2v)$. The coefficient of $-\alpha J$ becomes

$$\frac23\,\frac{3\pi}4\,\frac1{\sqrt{2\pi}}=\frac{\pi}{2\sqrt{2\pi}}=\frac{\sqrt\pi}{2\sqrt2}.$$

Thus $F_2(\alpha;v,w)=\frac23F_3(3\pi\alpha/4;v,w)$ for each pair $v,w$. A positive factor can be taken outside an infimum, which proves the result. Any minimizing pair for one side also minimizes the other.

## Second derivation: projecting the three-dimensional paths

This derivation uses neither $D(t)$ nor a Gaussian integral. Replace $Ce^{-w(t-s)}$ by a general kernel $G(t-s)$ for which the quadratic weight is normalizable and the averages below exist. Since $|x_t-x_s|^2$ is a sum over components, $e^{-S_0}$ factorizes. This has two consequences.

First, $E_0$ and the average of the quadratic memory term are sums of equal contributions. The cost is $nc[G]$, where $c[G]$ is the same number in both dimensions.

Second, dropping one component of the 3D trial path leaves the 2D trial path. By rotational symmetry, projection on any plane does the same. Let $P_u r$ be the projection of $r=x_t-x_0$ on the plane normal to the unit vector $u$. Then, for every $u$,

$$\left\langle\frac1{|r|}\right\rangle_2=\left\langle\frac1{|P_ur|}\right\rangle_3 .$$

The left side does not depend on $u$, so the right side may be averaged over all directions. The integrand is positive, so this average may be taken before the path average. If $\theta$ is the angle between $u$ and $r$, then $|P_ur|=|r|\sin\theta$, and

$$\overline{\frac1{|P_ur|}}=\frac1{|r|}\,\frac12\int_0^\pi\frac{\sin\theta\,d\theta}{\sin\theta}=\frac\pi2\,\frac1{|r|}.$$

Therefore $\langle1/r\rangle_2=(\pi/2)\langle1/r\rangle_3$. Define $K[G]=\int_0^\infty e^{-t}\langle1/(\sqrt2\,r)\rangle_3\,dt$. Then

$$F_2=2c-\frac\pi2\alpha K=\frac23\left(3c-\frac{3\pi}4\alpha K\right)=\frac23F_3\!\left(\frac{3\pi}4\alpha\right).$$

Taking the infimum over the exponential kernels gives the boxed result again.

The coupling factor is now visible as a product. Projection multiplies the attraction by $\pi/2$, while losing one component multiplies the cost by $2/3$. The attraction relative to the cost therefore grows by the factor $(\pi/2)/(2/3)=3\pi/4$.

## What each derivation assumes

Both assume Jensen's bound, an isotropic quadratic trial action and the same $1/r$ attraction. A finite channel thickness or a screened interaction changes that attraction, and neither proof then applies as written.

The first derivation also assumes the one-oscillator kernel. In return it gives the explicit functions needed to compute energies. The second assumes only a factorizing, rotationally symmetric quadratic weight. It extends the scaling to optimization over any common class of kernels $G$, but supplies no numerical energy.

Neither argument covers the true path weight. The retarded $1/r$ attraction couples the Cartesian components, so the factorization used above is lost. Whether the true energies might still obey the relation is decided below.

## Weak and strong coupling

At $v=w$, $D=t/2$ and $J=\sqrt{2\pi}$, so $F_3=-\alpha$ and $F_2=-\pi\alpha/2$. For the next order set $v=w(1+\epsilon)$ with $\epsilon$ of order $\alpha$. To first order in $\epsilon$,

$$D^{-1/2}=\sqrt{\frac2t}\left[1+\epsilon-\epsilon\,\frac{1-e^{-wt}}{wt}\right].$$

The needed integral follows by differentiating with respect to $w$ and integrating back from $w=0$:

$$\int_0^\infty t^{-3/2}(1-e^{-wt})e^{-t}dt=2\sqrt\pi\,(\sqrt{1+w}-1).$$

With $s=\sqrt{1+w}$ and $w=s^2-1$, this gives

$$\frac J{\sqrt{2\pi}}=1+\epsilon b,\qquad b=1-\frac{2(s-1)}w=\frac{s-1}{s+1}.$$

Hence $F_3=-\alpha-\alpha b\epsilon+\frac34w\epsilon^2$ through order $\alpha^2$. Its minimum is at $\epsilon=2\alpha b/(3w)$ and equals $-\alpha-\alpha^2b^2/(3w)$. Here $b^2/w=(s-1)/(s+1)^3$ is largest when $s+1=3(s-1)$, or $s=2$ and $w=3$, where it is $1/27$. Thus

$$E_3^F=-\alpha-\frac{\alpha^2}{81}+O(\alpha^3),\qquad E_2^F=-\frac\pi2\alpha-\frac{\pi^2}{216}\alpha^2+O(\alpha^3).$$

At strong coupling $v$ is large while $w$ stays of order one. Then $D\simeq1/(2v)$ over the times that matter, and $J\simeq\sqrt{2v}$. To leading order $F_2=v/2-\alpha\sqrt{\pi v}/2$. Its minimum is at $v=\pi\alpha^2/4$, so $E_2^F\simeq-\pi\alpha^2/8$. The assumption about $w$ is consistent: at this $v$ the next terms of $F_2$ that contain $w$ are $-w$ from the cost and $+w^2/2$ from the attraction, and their sum is least at $w=1$. In the same way $F_3=3v/4-\alpha\sqrt{v/\pi}$ gives $E_3^F\simeq-\alpha^2/(3\pi)$. The scaling holds, since $\frac23(9\pi^2/16)/(3\pi)=\pi/8$.

## The true energies do not obey the scaling

Perturbation theory at zero total momentum decides this. Measure $k$ in $1/\ell$ and energies in $\hbar\omega$. One virtual phonon costs $\Delta_k=1+k^2$, and two cost $\Delta_{kq}=2+|k+q|^2$. The energy of order $\alpha^2$ is

$$E^{(4)}=-\sum_{k,q}|V_k|^2|V_q|^2\left[\frac1{\Delta_k^2\Delta_{kq}}+\frac1{\Delta_k\Delta_q\Delta_{kq}}\right]+\sum_k\frac{|V_k|^2}{\Delta_k}\sum_q\frac{|V_q|^2}{\Delta_q^2}.$$

The first two terms are the two orders in which the phonons can be reabsorbed. The last comes from the standard fourth-order term $-E^{(2)}\sum_q|V_q|^2/\Delta_q^2$. In 2D, $\sum_k|V_k|^2$ becomes $\alpha\int_0^\infty dk$ with an average over directions in the plane. In 3D it becomes $(2\alpha/\pi)\int_0^\infty dk$ with an average over the sphere.

Numerical integration gives $-0.01592\,\alpha^2$ in 3D and $-0.06397\,\alpha^2$ in 2D. The scaling would turn the 3D value into $-0.05892\,\alpha^2$, about 8% smaller in magnitude than the true 2D coefficient. The first-order terms do scale, since $\frac23\cdot\frac{3\pi}4=\frac\pi2$.

## Numerical energies

Below, $E_2^F$ is minimized from a double integral over wavevector and time, and $E_3^F$ separately from its time integral. Energies are in $\hbar\omega$, and $v,w$ in $\omega$.

| $\alpha$ | $3\pi\alpha/4$ | $E_3^F$ | $E_2^F$ | $v$ | $w$ |
|---|---|---|---|---|---|
| 0.5 | 1.1781 | −1.19637 | −0.79758 | 3.132 | 2.846 |
| 1 | 2.3562 | −2.43483 | −1.62322 | 3.302 | 2.669 |
| 2 | 4.7124 | −5.09225 | −3.39483 | 3.909 | 2.210 |
| 4 | 9.4248 | −12.31107 | −8.20738 | 10.925 | 1.247 |

Here $E_3^F$ is taken at the coupling in the second column. At $\alpha=2$, $\frac23(-5.09225)=-3.39483$. The separately found $v$ and $w$ agree between dimensions to the digits shown. At $\alpha=4$ the leading strong-coupling formula gives only $-6.28$, so that limit has not yet been reached.

## A GaAs-like channel

Take as model inputs, chosen to resemble GaAs: $m=0.067\,m_e$, $\hbar\omega=36$ meV, $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$ and a gap of 1.42 eV. Then $\ell=3.974$ nm. With $e^2/(4\pi\varepsilon_0)=1440$ meV nm,

$$\alpha=\frac{1440\,(1/10.9-1/12.9)}{2(3.974)(36)}\simeq0.0716,\qquad \frac{3\pi\alpha}4\simeq0.1686 .$$

The computed 3D value at the scaled coupling is $-6.071$ meV. Two-thirds of it is $-4.047$ meV, as found directly in 2D. These searches, like the one for the 3D energy at the unscaled $\alpha$ in the output, missed the minimum, which lies near $v=w=3$. They ran off to very large $v$ and $w$, where only the first-order energy is left, $-\pi\alpha\hbar\omega/2$ in 2D. The expansion above adds $-\pi^2\alpha^2\hbar\omega/216\simeq-0.008$ meV, so the ideal 2D Feynman energy is about $-4.06$ meV, and the 3D energy at the scaled coupling is about $-6.08$ meV. The identity is unaffected, because it holds at each $v,w$.

Real channels break the zero-thickness assumption. For a hard-walled well of width $L$ with levels $\phi_j(z)$, summing over $k_z$ at separation $|z-z'|$ multiplies the planar coupling by $e^{-k|z-z'|/\ell}$, with $k$ still in units of $1/\ell$. Including virtual transitions to higher levels, the weak-coupling shift is

$$\Delta E=-\alpha\hbar\omega\sum_j\int_0^\infty\!dk\,\frac{\iint\phi_1\phi_j(z)\,\phi_1\phi_j(z')\,e^{-k|z-z'|/\ell}dz\,dz'}{1+k^2+(j^2-1)(\pi\ell/L)^2}.$$

For $L=10$ nm the coefficient of $-\alpha\hbar\omega$ is about 1.11 instead of $\pi/2$ (the sum cut at 120 levels gives 1.108). The shift is about $-2.9$ meV, some 30% smaller in magnitude than the planar value. Finite barriers and interface phonons are left out.

At 300 K the LO occupation is $N=0.331$. For a band-edge electron in the ideal plane, virtual emission gains a factor $1+N$. The absorption shift is proportional to the principal value of $\int_0^\infty dk/(k^2-1)$, which vanishes. The weak-coupling shift becomes $-5.4$ meV. Real absorption gives a broadening

$$\frac\hbar\tau=2\pi\alpha N\hbar\omega\int_0^\infty\!\delta(k^2-1)\,dk=\pi\alpha N\hbar\omega\simeq2.7\ \text{meV},$$

about half as large as the shift itself.

At a sheet density of $10^{12}$ cm$^{-2}$ the zero-temperature Fermi energy is 36 meV, equal to the phonon energy at this accuracy. About half of the virtual-state weight in $\int dk/(1+k^2)$ is then already filled at zero temperature, and about 37% at 300 K. A static, long-wavelength screening estimate multiplies the integrand by $[k/(k+q_s)]^2$, with $q_s=2\ell me^2/(4\pi\varepsilon_0\varepsilon_\infty\hbar^2)$, and leaves about one-third of the planar shift. This form overstates the screening, because here $\hbar\omega\approx E_F$ and the wavevectors that matter are comparable with $k_F$. The full static response of the 2D gas leaves about 0.39 of the shift, and the frequency-dependent random-phase response at zero temperature about 0.45. The single-electron result is therefore unreliable at this density. Nonparabolicity is a smaller correction, but not a negligible one: the confinement energy of 56 meV plus one phonon energy is 6.5% of the gap, and in a simple two-band model the mass rises by about twice that fraction. These are separate estimates and should not be added. The full numerical output follows.

## Computed results

```
Trial check at v = 4.0, w = 2.0 (units of omega)
Cost per component, ring: 0.2498 hbar omega
Cost per component, formula: 0.2500 hbar omega
D(1), ring: 0.21690; formula: 0.21696 (hbar/m omega)
Mean 1/r, ratio 2D to 3D: 1.570796 (dimensionless)
Energies in hbar omega; v and w in omega
alpha=0.5: 3D coupling=1.17810, E3=-1.196369
  (2/3)E3=-0.797579, direct E2=-0.797579
  2D v=3.132, w=2.846; 3D v=3.132, w=2.846
alpha=1.0: 3D coupling=2.35619, E3=-2.434830
  (2/3)E3=-1.623220, direct E2=-1.623220
  2D v=3.302, w=2.669; 3D v=3.302, w=2.669
alpha=2.0: 3D coupling=4.71239, E3=-5.092246
  (2/3)E3=-3.394831, direct E2=-3.394831
  2D v=3.909, w=2.210; 3D v=3.909, w=2.210
alpha=4.0: 3D coupling=9.42478, E3=-12.311068
  (2/3)E3=-8.207379, direct E2=-8.207379
  2D v=10.925, w=1.247; 3D v=10.925, w=1.247
True alpha^2 coefficients, in hbar omega
3D: -0.01592; closed form: -0.01592
2D: -0.06397; 3D rescaled: -0.05892
GaAs-like channel, rough typical inputs
Mass: 0.067 m_e; LO energy: 36.0 meV
Dielectric constants: 10.9 (high), 12.9 (static)
Gap: 1.42 eV; well width: 10.0 nm
Temperature: 300 K; density: 1.0e+12 cm^-2
Coupling alpha: 0.07157; 3 pi alpha/4: 0.16864
Polaron length: 3.974 nm
3D energy at scaled coupling: -6.0712 meV
Ideal 2D energy, direct: -4.0475 meV
3D energy at same alpha: -2.5767 meV
Well coefficient, thin limit test: 1.5583 alpha hbar omega
Well coefficient, wide limit test: 0.9936 alpha hbar omega
Well coefficient, example: 1.1081 alpha hbar omega
Polaron shift in example well: -2.855 meV
Hard-wall confinement energy: 56.12 meV
LO phonon occupation: 0.3306 (dimensionless)
Ideal 2D weak-coupling shift when warm: -5.385 meV
Absorption broadening hbar/tau: 2.676 meV
Fermi energy at T=0: 35.73 meV
Filled share of virtual states: 49.9 %
Shift left by static screening: 33.3 %
Nonparabolicity, energy over gap: 6.5 %
```
